SOLUTION KEY: QUANTUM CAPACITANCE OF A BALLISTIC MOSFET IN EQUILIBRIUM AND AT HIGH DRAIN BIAS

PROBLEM

An n-channel MOSFET has a thin Si (100) body, valley degeneracy g_v = 2 and an equivalent oxide thickness (EOT) of 0.8 nm. One two-dimensional subband holds all the electrons.
(a) Find the electron density at the top of the source-drain barrier for any drain voltage.
(b) Find the quantum capacitance C_Q, and show that it is halved at a fixed barrier height when the drain stops filling states.
(c) Find the gate capacitance C_G.
(d) Find what becomes of C_Q when the density, or the gate voltage, is held instead of the barrier height.
(e) Evaluate the results at T = 300 K.


PREMISES AND CONVENTIONS

q > 0 is the elementary charge, k_B is Boltzmann's constant, and n is a density per area. All capacitances are per area. The source is grounded, and its Fermi level E_S is fixed. The drain Fermi level is E_S − qV_D, with V_D ≥ 0.

P1. The subband is parabolic and isotropic in the plane: E = E₁ + ħ²k²/(2m*), with spin degeneracy 2 and valley degeneracy g_v.

P2. The subband edge E₁(x) along the channel has a single maximum, the barrier top. All densities below refer to this point, and E₁ without an argument is the value there.

P3. Electrons cross the channel without scattering, tunnelling or reflection above the barrier. Source and drain inject equilibrium distributions.

P4. At the barrier top the electrostatics is one-dimensional, along the normal to the gate. The electron charge −qn is represented by a sheet at its centroid, at a fixed depth x_c below the oxide. There is no other charge in the body or at the oxide interface, and no field behind the sheet.

P5. E₁ moves rigidly with the potential φ_c at the sheet: E₁ = constant − qφ_c.

Two dimensionless variables are used:

η = (E_S − E₁)/(k_B T),  u = qV_D/(k_B T).


(a) ELECTRON DENSITY (5 points)

Density of states. Periodic boundary conditions give 1/(4π²) states per unit area of the layer and per unit area of k-space, for each spin and valley. The number of states per area with wave number below k is therefore

2g_v · πk²/(4π²) = g_v k²/(2π) = g_v m*(E − E₁)/(πħ²),

where the last step uses k² = 2m*(E − E₁)/ħ². The derivative with respect to E is the density of states

D = g_v m*/(πħ²),

which does not depend on energy for E > E₁.

Which contact fills which state. Let x point from source to drain. An electron at the barrier top with k_x > 0 moves towards the drain. Traced back towards the source, it meets a lower subband edge everywhere, so its longitudinal kinetic energy never falls to zero and it has no turning point. It therefore came from the source. Its total energy is conserved, and without collisions the occupation is constant along the trajectory, so the state has the source occupation. The same argument gives states with k_x < 0 the drain occupation.

The energy does not change under k_x → −k_x, so each half of k-space contributes D/2. With y = (E − E₁)/(k_B T),

n = (D k_B T/2) ∫₀^∞ [1/(1 + e^(y−η)) + 1/(1 + e^(y−η+u))] dy.

The function −ln(1 + e^(η−y)) has the derivative 1/(1 + e^(y−η)) with respect to y. It vanishes for y → ∞ and equals −ln(1 + e^η) at y = 0. The first integral is thus ln(1 + e^η), and the second follows by replacing η with η − u:

n = (D k_B T/2) [ln(1 + e^η) + ln(1 + e^(η−u))].   (1)


(b) QUANTUM CAPACITANCE (4 points)

The quantum capacitance is the change of the electron charge with the potential at the sheet, taken at fixed V_D:

C_Q = ∂(qn)/∂φ_c.

By P5, dη = q dφ_c/(k_B T), so C_Q = (q²/(k_B T)) ∂n/∂η. Differentiating (1), with d ln(1 + e^η)/dη = 1/(1 + e^(−η)), gives

C_Q = (q²D/2) [1/(1 + e^(−η)) + 1/(1 + e^(u−η))].   (2)

Equilibrium, u = 0. The two terms are equal:

C_Q,eq = q²D/(1 + e^(−η)) = (g_v q² m*/(πħ²))/(1 + e^(−η)).   (3)

High drain bias, u → ∞ at fixed η. The second term vanishes, and the states with k_x > 0 remain:

C_Q,sat = (q²D/2)/(1 + e^(−η)) = C_Q,eq/2 at the same η.   (4)

The factor 1/2 is the share of k-space that the source fills.


(c) GATE CAPACITANCE (4 points)

Gauss's law, with no field behind the sheet, gives the displacement qn between the gate and the sheet, directed from the gate into the body. It is the same in the oxide and in the silicon because the interface carries no charge. The potential drop from gate to sheet is therefore

φ_G − φ_c = qn B,  B = 1/C_ox + x_c/ε_s,

where ε_s is the permittivity of silicon. The gate potential φ_G differs from the gate voltage V_G by a constant, and by P5 φ_c differs from (k_B T/q)η by a constant. With both constants collected in V₀,

V_G = V₀ + (k_B T/q)η + qn B.   (5)

At fixed V_D, a small change gives dV_G = dφ_c + B d(qn), and by definition dφ_c = d(qn)/C_Q. The gate charge is qn, so C_G = d(qn)/dV_G and

1/C_G = 1/C_ox + x_c/ε_s + 1/C_Q.   (6)

Equation (6) holds in equilibrium with (3) and at high drain bias with (4). At the same η, 1/C_G rises by 2/C_Q,eq − 1/C_Q,eq = 1/C_Q,eq. Since B > 0, the ratio

C_G,sat/C_G,eq = (B + 1/C_Q,eq)/(B + 2/C_Q,eq)

is larger than 1/2: the gate capacitance falls, but it is not halved.


(d) HOLDING THE DENSITY OR THE GATE VOLTAGE (5 points)

Let s = n/(D k_B T).

Same density. In equilibrium, (1) gives e^s = 1 + e^η. Then 1/(1 + e^(−η)) = e^η/(1 + e^η) = 1 − e^(−s), and

C_Q,eq = q²D(1 − e^(−s)).

At high drain bias, (1) gives e^(2s) = 1 + e^η, and in the same way

C_Q,sat = (q²D/2)(1 − e^(−2s)).

Since 1 − e^(−2s) = (1 − e^(−s))(1 + e^(−s)), the ratio at equal density is

C_Q,sat/C_Q,eq = (1 + e^(−s))/2.   (7)

It tends to 1 for s → 0 and to 1/2 for s → ∞. In the dilute limit both capacitances become q²n/(k_B T), so at equal density the halving is a property of the degenerate limit.

Same gate voltage. Multiplying (5) by q/(k_B T) shows that η + λs is fixed, with λ = q²D B. Let (η₀, s₀) be the equilibrium state and (η₁, s₁) the state at high drain bias. Then

η₁ + (λ/2) ln(1 + e^(η₁)) = η₀ + λ ln(1 + e^(η₀)).   (8)

The left side increases with η₁. At η₁ = η₀ it is smaller than the right side, so η₁ > η₀: the barrier moves down. Because η + λs is fixed, s₁ < s₀: the density falls.

These two inequalities bound the new quantum capacitance. From η₁ > η₀ and (4), it exceeds C_Q,eq(η₀)/2. From s₁ < s₀, it is smaller than (q²D/2)(1 − e^(−2s₀)), which by (7) equals C_Q,eq(η₀)(1 + e^(−s₀))/2. Hence, at fixed gate voltage,

1/2 < C_Q,sat(η₁)/C_Q,eq(η₀) < (1 + e^(−s₀))/2.   (9)


(e) NUMERICAL ILLUSTRATION (4 points)

Data. The equilibrium state has η₀ = 2, and the high drain voltage is V_D = 0.6 V. The static dielectric constant of silicon is 11.7 (300 K, compiled value, Ioffe Institute). The model parameters are an assumed in-plane mass m* = 0.19 electron masses, an assumed centroid depth x_c = 1 nm, and an assumed relative permittivity of 3.9 for the reference layer that defines the EOT.

Fixed quantities:

q²D = 0.254 F/m²
D k_B T = 4.10 × 10¹² cm⁻²
C_ox = 0.0432 F/m²
ε_s/x_c = 0.104 F/m²
λ = q²D B = 8.35

Equation (5) gives V_G − V₀ = 0.511 V in equilibrium. Here u = 23.2. For both values of η used below, the drain terms in (1) and (2) are less than one millionth of the source terms, so the high-bias formulas are used. At the same gate voltage, the root of (8) is η₁ = 3.80.

State A: equilibrium, η = η₀.
State B: high drain bias, same η.
State C: high drain bias, same gate voltage as A.

State | η | n (cm⁻²) | C_Q (F/m²) | C_G (F/m²)
A | 2 | 8.73 × 10¹² | 0.224 | 0.0268
B | 2 | 4.36 × 10¹² | 0.112 | 0.0240
C | 3.80 | 7.84 × 10¹² | 0.124 | 0.0245

From A to B, C_Q is halved, as (4) requires. From A to C, its ratio is 0.555, between the bounds 1/2 and 0.560 of (9). The gate capacitance in C is 0.912 times that in A. In this model, raising the drain voltage at fixed gate voltage thus lowers C_G by a smaller fraction than C_Q, because the unchanged terms 1/C_ox and x_c/ε_s stand in series with 1/C_Q.